\section{Gain condition for phonon-assisted transitions}

In an indirect semiconductor a phonon supplies the wave vector that separates the band edges. This appendix derives the photon energies at which such transitions amplify light, and the further condition for net gain in the presence of free-carrier absorption.

\subsection{Premises and conventions}

The conduction-band edge lies at $E_c$, the valence-band edge at $E_v$, and $E_g=E_c-E_v>0$. An electron state has energy $E_c+x$ and a valence state has energy $E_v-y$, with $x,y\ge 0$. The photon energy is $E$, and a positive gain coefficient $g$ means amplification. The premises are as follows.
\begin{enumerate}
\item Both bands are parabolic, so that their densities of states are proportional to $\sqrt{x}$ and $\sqrt{y}$.
\item Electrons in each band follow a Fermi distribution, with quasi-Fermi levels $F_c$ and $F_v$ and a common temperature $T>0$. Their separation is $\Delta F=F_c-F_v$.
\item Each transition involves one phonon. All phonons that connect the two band edges have the same energy $E_p$, with $0<E_p<E_g$, and they are in equilibrium at the carrier temperature $T$.
\item Transition rates follow from Fermi's golden rule with the second-order amplitude. The squared amplitude, apart from the photon and phonon occupation factors, is constant over the energies considered.
\end{enumerate}

With the reduced levels $\eta_c=(F_c-E_c)/kT$ and $\eta_v=(E_v-F_v)/kT$, the electron occupations are
\begin{equation}
f_c(x)=\frac{1}{1+e^{x/kT-\eta_c}},\qquad
f_v(y)=\frac{1}{1+e^{\eta_v-y/kT}},
\label{eq:occ}
\end{equation}
and the definitions of the reduced levels give
\begin{equation}
\Delta F=E_g+kT(\eta_c+\eta_v).
\label{eq:dF}
\end{equation}
The mean phonon number is
\begin{equation}
N=\frac{1}{e^{E_p/kT}-1},\qquad \frac{N+1}{N}=e^{E_p/kT}.
\label{eq:bose}
\end{equation}

\subsection{Ratio of each process to its reverse}

Recombination can emit a photon together with a phonon (branch 1), or emit a photon while absorbing a phonon (branch 2). Energy conservation requires
\begin{equation}
E=E_g+x+y-E_p\quad\mbox{(branch 1)},\qquad
E=E_g+x+y+E_p\quad\mbox{(branch 2)}.
\label{eq:energy}
\end{equation}
The reverse of branch 1 absorbs a photon and a phonon. The reverse of branch 2 absorbs a photon and emits a phonon.

The second-order amplitude from state $i$ to state $f$ is a sum of terms $H_{fm}H_{mi}/(E_i-E_m)$ over intermediate states $m$. Because $H$ is Hermitian and $E_i=E_f$, the amplitude of the reverse process is its complex conjugate. The two squared amplitudes are therefore equal, and the rates differ through the occupation factors. Emission of a phonon carries the factor $N+1$ and absorption the factor $N$. A downward electronic transition carries $f_c(1-f_v)$ and an upward one $f_v(1-f_c)$.

From Eq.~(\ref{eq:occ}), $f_c/(1-f_c)=e^{\eta_c-x/kT}$ and $(1-f_v)/f_v=e^{\eta_v-y/kT}$. Their product, with Eq.~(\ref{eq:dF}), is
\begin{equation}
\frac{f_c(1-f_v)}{f_v(1-f_c)}
=\exp\!\left(\frac{\Delta F-E_g-x-y}{kT}\right).
\label{eq:elratio}
\end{equation}
For branch 1, multiplication by $(N+1)/N$ and use of $E_g+x+y=E+E_p$ give
\begin{equation}
\frac{f_c(1-f_v)(N+1)}{f_v(1-f_c)N}
=\exp\!\left(\frac{\Delta F-E-E_p}{kT}+\frac{E_p}{kT}\right)
=\exp\!\left(\frac{\Delta F-E}{kT}\right).
\label{eq:ratio}
\end{equation}
For branch 2 the phonon factor is $N/(N+1)=e^{-E_p/kT}$ and $E_g+x+y=E-E_p$. The phonon energy cancels again, and the ratio is the same. It does not depend on how the transition energy is divided between $x$ and $y$.

The cancellation uses the common temperature. If the phonons had a temperature $T_p\ne T$, the branch-1 ratio would be
\begin{equation}
\exp\!\left(\frac{\Delta F-E-E_p}{kT}+\frac{E_p}{kT_p}\right),
\label{eq:Tp}
\end{equation}
and it would reach unity at $E=\Delta F-E_p(1-T/T_p)$ instead of at $E=\Delta F$.

\subsection{Gain coefficient and gain window}

Let $R^{\downarrow}$ and $R^{\uparrow}$ be the downward and upward rates per photon in a mode, summed over both branches. A mode with $m$ photons obeys
\begin{equation}
\frac{dm}{dt}=(m+1)R^{\downarrow}-mR^{\uparrow}
=m\,(R^{\downarrow}-R^{\uparrow})+R^{\downarrow}.
\end{equation}
The last term is spontaneous emission. The term proportional to $m$ gives the gain coefficient $g=(R^{\downarrow}-R^{\uparrow})/v_g$, where $v_g$ is the group velocity of the light.

The ratio in Eq.~(\ref{eq:ratio}) holds for every pair of states that contributes at a given $E$, so it also holds for the sums, $R^{\downarrow}=R^{\uparrow}e^{(\Delta F-E)/kT}$. With $\alpha^{\uparrow}=R^{\uparrow}/v_g$,
\begin{equation}
g(E)=\alpha^{\uparrow}(E)\left[\exp\!\left(\frac{\Delta F-E}{kT}\right)-1\right].
\label{eq:gain}
\end{equation}
By Eq.~(\ref{eq:energy}), branch 1 requires $E\ge E_g-E_p$ and branch 2 requires $E\ge E_g+E_p$. Hence $\alpha^{\uparrow}$ vanishes for $E\le E_g-E_p$, where no range of states is available, and is positive above that energy. The bracket is positive for $E<\Delta F$. Band-to-band gain therefore occurs if and only if
\begin{equation}
E_g-E_p<E<\Delta F .
\label{eq:window}
\end{equation}

A pair of electronic states is inverted when $f_c>f_v$, which by Eq.~(\ref{eq:elratio}) means $\Delta F>E_g+x+y$. For $\Delta F\le E_g$ no pair is inverted. The window (\ref{eq:window}) is nevertheless open when $E_g-E_p<\Delta F\le E_g$, because the phonon factor $N+1$ of the downward process exceeds the factor $N$ of its reverse.

\subsection{Quadratic onset}

For $E<E_g+E_p$ branch 1 alone contributes. Let
\begin{equation}
W=E+E_p-E_g
\end{equation}
be the excess above its threshold. The phonon takes up any difference in wave vector, so all pairs with $x+y=W$ contribute. With a constant $K$ that contains the squared amplitude and the density-of-states prefactors,
\begin{equation}
\alpha^{\uparrow}(E)=\frac{KN}{v_g}\int_0^{W}\!\sqrt{x(W-x)}\;
f_v(W-x)\,[1-f_c(x)]\,dx .
\label{eq:alphaint}
\end{equation}
The substitution $x=sW$ turns $\sqrt{x(W-x)}\,dx$ into $W^2\sqrt{s(1-s)}\,ds$. Since
\begin{equation}
\int_0^1\!\sqrt{s(1-s)}\,ds=\frac{\pi}{8},
\end{equation}
a full valence band and an empty conduction band give the absorption coefficient
\begin{equation}
\alpha_0(E)=AW^2,\qquad A=\frac{\pi KN}{8v_g}.
\label{eq:alpha0}
\end{equation}
With injected carriers, $\alpha^{\uparrow}=AW^2B$, where
\begin{equation}
B=\frac{8}{\pi}\int_0^1\!
\frac{\sqrt{s(1-s)}\;ds}
{\left(1+e^{\eta_c-sW/kT}\right)\left(1+e^{\eta_v-(1-s)W/kT}\right)} .
\label{eq:B}
\end{equation}
The weight is normalised and each denominator exceeds unity, so $0<B<1$. The gain becomes
\begin{equation}
g(E)=AW^2B\left[\exp\!\left(\frac{\Delta F-E}{kT}\right)-1\right].
\label{eq:gfinal}
\end{equation}
As $W\to0^+$, the exponentials containing $W$ in Eq.~(\ref{eq:B}) tend to their band-edge values, and $\Delta F-E$ tends to
\begin{equation}
w=\Delta F-E_g+E_p ,
\end{equation}
which is the width of the gain window. Hence
\begin{equation}
\lim_{W\to0^+}\frac{g}{W^2}=
\frac{A\left(e^{w/kT}-1\right)}{(1+e^{\eta_c})(1+e^{\eta_v})} .
\label{eq:onset}
\end{equation}
For $w>0$ this limit is positive, and the gain sets in quadratically.

\subsection{Net gain}

Let $n$ and $p$ be the electron and hole densities, and let $\sigma_n,\sigma_p>0$ be their free-carrier absorption cross sections, net of stimulated intraband emission. With this loss included, amplification requires
\begin{equation}
g(E)>\sigma_n n+\sigma_p p .
\label{eq:net}
\end{equation}
The gain tends to zero at both ends of the window (\ref{eq:window}), while the right-hand side stays positive. Any range of net gain therefore lies strictly inside the window.

The quasi-Fermi levels and the densities are linked by the effective densities of states $N_c$ and $N_v$,
\begin{equation}
n=N_c\mathcal F(\eta_c),\quad p=N_v\mathcal F(\eta_v),\quad
\mathcal F(\eta)=\frac{2}{\sqrt\pi}\int_0^\infty\!\frac{\sqrt t\,dt}{1+e^{t-\eta}} .
\label{eq:dens}
\end{equation}
Raising $\Delta F$ by injection thus also raises the loss.

A bound tests Eq.~(\ref{eq:net}) over the whole window when $0<w$ and $\Delta F\le E_g+E_p$. There $0<W<w$, $B<1$ and $\Delta F-E=w-W<w$, so that Eq.~(\ref{eq:gfinal}) gives
\begin{equation}
g(E)<g_b=A w^2\left(e^{w/kT}-1\right).
\label{eq:bound}
\end{equation}

\subsection{Illustration: silicon model near 1.07 eV}

Take $T=300$ K, a photon energy $E=1.07$ eV and the compiled gap of silicon at this temperature, $E_g=1.12$ eV (Wing 2021), held fixed under injection. The remaining parameters are assumed, so the results belong to the model:
\begin{itemize}
\item phonon energy $E_p=60$ meV;
\item effective densities of states $N_c=0.03$ nm$^{-3}$ and $N_v=0.02$ nm$^{-3}$ (1 nm$^{-3}$ is $10^{21}$ cm$^{-3}$);
\item carrier densities $n=p=0.01$ nm$^{-3}$;
\item absorption coefficient $\alpha_0=0.1$ cm$^{-1}$ at the chosen photon energy;
\item cross sections $\sigma_n=0.0004$ nm$^2$ and $\sigma_p=0.0003$ nm$^2$, constant over the gain window.
\end{itemize}

Inversion of Eq.~(\ref{eq:dens}) gives $\eta_c=-0.981$ and $\eta_v=-0.518$. With $kT=25.9$ meV, Eq.~(\ref{eq:dF}) yields $\Delta F=1.081$ eV. This is below $E_g$, so no pair of electronic states is inverted. The gain window nevertheless extends from 1.060 eV to 1.081 eV, a width $w=21.3$ meV, and contains the chosen photon energy.

At that energy $W=10.0$ meV, and Eq.~(\ref{eq:B}) gives $B=0.511$. Equation~(\ref{eq:gfinal}) then becomes
\begin{equation}
g=\alpha_0B\left[e^{(\Delta F-E)/kT}-1\right]=0.0279\ \mathrm{cm}^{-1}.
\end{equation}
The free-carrier loss is
\begin{equation}
\sigma_n n+\sigma_p p=70.0\ \mathrm{cm}^{-1}.
\end{equation}
The band-to-band gain is positive but smaller than the loss. With $A=\alpha_0/W^2$, the bound (\ref{eq:bound}) is $g_b=0.576$ cm$^{-1}$, which is also below the loss. At this injection the model therefore has band-to-band gain without electronic inversion, but no net gain at any photon energy in the window.